# Adsorbate valence and coverage in the honeycomb-chain-channel surface of Si(111): test program

```python
# Result under test: the honeycomb-chain-channel (HCC) surface of Si(111) needs
# one donated electron per (3x1) cell. Donors of valence v then have coverage
# 1/(3v) monolayer: 1/3 for v=1, and 1/6 for v=2 with one ion per (3x2) cell.
# Chain atoms: a,b,c,d (a,d outer; b,c inner). e: substrate atom below b-c.
# Lengths are in nm, energies in eV. The sp3 slab model is not self-consistent.
# "extra" means electrons added to the neutral silicon framework per cell.
import itertools
import numpy as np
from scipy import constants as const
from scipy.special import erfc, k0

cubic = const.physical_constants["lattice parameter of silicon"][0] * 1e9
a = cubic / np.sqrt(2)
bond = np.sqrt(3) * cubic / 4
row = np.sqrt(3) * a / 2
A1 = np.array([a, 0.0])
A2 = np.array([1.5 * a, 3 * row])
zigzag = np.sqrt(bond**2 - (a / 2)**2)
tilt = (2 * row - 2 * zigzag - bond) / 2
ztop = np.sqrt(bond**2 - tilt**2)
coul = const.e / (4 * np.pi * const.epsilon_0) * 1e9
eps_si = 11.7                    # rough static dielectric constant of silicon
eps_surf = (1 + eps_si) / 2      # charges at a vacuum/dielectric plane

# Nearest-neighbour silicon tight-binding parameters
E_S, E_P = -5.25, 1.20
V_SS, V_SP, V_PPS, V_PPP = -1.938, 1.745, 3.050, -1.075
E_TERM, V_TERM = (E_S + 3 * E_P) / 4, 4.0


def two_centre(unit, ss, sp, pps, ppp):
    block = np.zeros((4, 4))
    block[0, 0] = ss
    block[0, 1:] = sp * unit
    block[1:, 0] = -sp * unit
    block[1:, 1:] = np.outer(unit, unit) * (pps - ppp) + ppp * np.eye(3)
    return block


def ripple_energy(p):
    """Electron energy in the period-2a part of the field of +2 ion rows."""
    period, total = 2 * a, 0.0
    for m in range(-3, 4):
        rho = np.hypot(p[1] - (2.5 + 3 * m) * row, p[2] - ztop)
        for h in (1, 3, 5, 7):
            total -= (4 * 2 * coul / (eps_surf * period)
                      * k0(2 * np.pi * h * rho / period)
                      * np.cos(2 * np.pi * h * (p[0] - 1.5 * a * m) / period))
    return total


def make_slab(bilayers, drop=0.03, chain=True, repeats=1, link=1.0,
              ripple=False):
    atoms = []
    if chain:
        atoms += [(0, tilt, ztop, 4), (a / 2, tilt + zigzag, ztop, 4),
                  (a / 2, tilt + zigzag + bond, ztop, 4),
                  (0, 2 * row - tilt, ztop, 4)]
    for n in range(bilayers):
        for lower in (0, 1):
            for r in range(3):
                z = -n * 4 * bond / 3 - lower * bond / 3
                if chain and n == 0 and lower == 0 and r == 1:
                    z -= drop
                atoms.append((r * a / 2, r * row + (n + lower) * a / np.sqrt(3),
                              z, 4))
    zlow = -(bilayers - 1) * 4 * bond / 3 - bond / 3
    for r in range(3):
        atoms.append((r * a / 2, r * row + bilayers * a / np.sqrt(3),
                      zlow - 0.15, 1))
        if not chain:
            atoms.append((r * a / 2, r * row, 0.15, 1))
    base = len(atoms)
    full = np.array([(x + m * a, y, z, q) for m in range(repeats)
                     for x, y, z, q in atoms])
    pos, norb = full[:, :3].copy(), full[:, 3].astype(int)
    cell = np.array([repeats * A1, A2])
    frac = pos[:, :2] @ np.linalg.inv(cell)
    frac -= np.floor(frac + 1e-9)
    pos[:, :2] = frac @ cell
    start = np.concatenate([[0], np.cumsum(norb)])
    size = start[-1]
    hop = {(0, 0): np.zeros((size, size))}
    for i in range(len(pos)):
        onsite = [E_S, E_P, E_P, E_P] if norb[i] == 4 else [E_TERM]
        shift = ripple_energy(pos[i]) if ripple else 0.0
        for o, energy in enumerate(onsite):
            hop[0, 0][start[i] + o, start[i] + o] = energy + shift
    neighbours = [[] for _ in pos]
    for n1 in range(-3, 4):
        for n2 in range(-1, 2):
            image = np.append(n1 * cell[0] + n2 * cell[1], 0.0)
            vec = pos[None, :, :] + image - pos[:, None, :]
            dist = np.linalg.norm(vec, axis=2)
            for i, j in np.argwhere((dist > 1e-6) & (dist < 0.32)):
                d = dist[i, j]
                unit = vec[i, j] / d
                term = norb[i] == 1 or norb[j] == 1
                if term and d > 0.20:
                    continue
                if term:
                    block = two_centre(unit, -V_TERM, V_TERM, 0, 0)
                else:
                    block = two_centre(unit, V_SS, V_SP, V_PPS, V_PPP)
                    block = block * (bond / d)**2
                if chain and {i % base, j % base} in ({1, 5}, {2, 5}):
                    block = block * link
                if d < 1.06 * bond:
                    neighbours[i].append(unit)
                mat = hop.setdefault((n1, n2), np.zeros((size, size)))
                mat[start[i]:start[i + 1], start[j]:start[j + 1]] += \
                    block[:norb[i], :norb[j]]
    return dict(hop=hop, electrons=int(norb.sum()), start=start, size=size,
                neighbours=neighbours)


def bloch(slab, k1, k2):
    return sum(np.exp(2j * np.pi * (k1 * n1 + k2 * n2)) * m
               for (n1, n2), m in slab["hop"].items())


def find_gaps(slab, m1=12, m2=6):
    """Indirect gap for every even electron number near neutrality."""
    bands = np.array([np.linalg.eigvalsh(bloch(slab, i / m1, j / m2))
                      for i in range(m1) for j in range(m2)])
    gaps = {}
    for extra in range(-5, 6):
        count = slab["electrons"] + extra
        if count % 2 == 0:
            n = count // 2
            gaps[extra] = bands[:, n].min() - bands[:, n - 1].max()
    return max(gaps, key=gaps.get), gaps


def free_hybrid(units):
    """Orbital orthogonal to three mutually orthogonal bond hybrids."""
    u = np.array(units)
    c = u @ u.T
    ratio = [np.sqrt(-c[(i + 1) % 3, (i + 2) % 3]
                     / (c[i, (i + 1) % 3] * c[i, (i + 2) % 3]))
             for i in range(3)]
    rows = np.column_stack([np.ones(3), np.array(ratio)[:, None] * u])
    return np.linalg.svd(rows)[2][-1]


# Bond count from the coordinates
slab = make_slab(4)
coordination = [len(n) for n in slab["neighbours"]]
bonds = sum(coordination) // 2
free_electrons = slab["electrons"] - 2 * bonds
free_orbitals = slab["size"] - 2 * bonds
closed_pairs = 2 + 1             # lone pairs on a and d; one b-c pi pair
needed = 2 * closed_pairs - free_electrons
assert [coordination[i] for i in (0, 1, 2, 3, 5)] == [3] * 5
assert free_orbitals == 5

# Spectrum decides the filling without using the bond count
best, gaps = find_gaps(slab)
assert best == needed and gaps[best] > 0.3
control, control_gaps = find_gaps(make_slab(4, chain=False))
assert control == 0 and control_gaps[0] > 0.3
thick = {n: find_gaps(make_slab(n)) for n in (6, 8)}
dense = find_gaps(slab, 20, 8)
heights = {d: find_gaps(make_slab(4, drop=d)) for d in (0.01, 0.05)}
for result in [*thick.values(), dense, *heights.values()]:
    assert result[0] == needed
unlinked = find_gaps(make_slab(4, link=0.0))[1][needed]
assert unlinked < gaps[needed]

# Occupation of the five free orbitals at the gapped filling
free_atoms = dict(a=0, b=1, c=2, d=3, e=5)
occupation = dict.fromkeys(free_atoms, 0.0)
filled = (slab["electrons"] + best) // 2
for i in range(12):
    for j in range(6):
        states = np.linalg.eigh(bloch(slab, i / 12, j / 6))[1][:, :filled]
        for name, atom in free_atoms.items():
            s = slab["start"][atom]
            amp = free_hybrid(slab["neighbours"][atom]) @ states[s:s + 4]
            occupation[name] += 2 * np.sum(abs(amp)**2) / 72
assert min(occupation["a"], occupation["d"]) > 1.5
assert abs(sum(occupation.values()) - 2 * closed_pairs) < 0.5

# One divalent ion per (3x2) cell, with its period-doubled potential
folded, folded_gaps = find_gaps(make_slab(4, repeats=2), 6, 6)
double, double_gaps = find_gaps(make_slab(4, repeats=2, ripple=True), 6, 6)
assert folded == double == 2
assert abs(folded_gaps[2] - gaps[1]) < 1e-8
assert double_gaps[2] > 0.1


# Ion energies at equal coverage, chain charge held fixed
def ion_energy(cell, sites, eta=2.0, charge=2.0):
    cell, sites = np.array(cell), np.array(sites)
    area = abs(np.linalg.det(cell))
    grid = np.array(list(itertools.product(range(-14, 15), repeat=2)))
    lattice = grid @ cell
    recip = grid @ (2 * np.pi * np.linalg.inv(cell).T)
    g = np.linalg.norm(recip, axis=1)
    recip, g = recip[g > 1e-9], g[g > 1e-9]
    total = 0.0
    for p in sites:
        for q in sites:
            r = np.linalg.norm(lattice + p - q, axis=1)
            r = r[r > 1e-9]
            total += 0.5 * np.sum(erfc(eta * r) / r)
            total += np.pi / area * np.sum(erfc(g / (2 * eta)) / g
                                           * np.cos(recip @ (p - q)))
    n = len(sites)
    total -= n * eta / np.sqrt(np.pi) + np.sqrt(np.pi) * n**2 / (area * eta)
    return coul * charge**2 * total / (eps_surf * n)


zero = np.zeros(2)
layouts = {"even": ([2 * A1, A2], [zero]),
           "paired": ([4 * A1, A2], [zero, A1]),
           "full": ([A1, 2 * A2], [zero]),
           "phase": ([2 * A1, 2 * A2 - A1], [zero, A2])}
energy = {name: ion_energy(*x) for name, x in layouts.items()}
for name, x in layouts.items():
    assert abs(ion_energy(*x, eta=2.5) - energy[name]) < 1e-9
pair_cost = energy["paired"] - energy["even"]
full_cost = energy["full"] - energy["even"]
phase_cost = energy["phase"] - energy["even"]
thermal = const.k * 300 / const.e
assert min(pair_cost, full_cost) > thermal


def explicit_energy(second):
    n = np.arange(-20000, 20001)
    total = 0.0
    for origin in (0, second):
        for m in range(-4, 5):
            for site in (0, second):
                x = (4 * n + site - origin + 1.5 * m) * a
                r = np.hypot(x, 3 * row * m)
                total += 0.25 * np.sum(1 / r[r > 1e-9])
    return 4 * coul * total / eps_surf


explicit_cost = explicit_energy(1) - explicit_energy(2)
assert abs(explicit_cost - pair_cost) < 1e-5
bessel_cost = (2 * 4 * coul / eps_surf * 4 / (2 * a)
               * k0(2 * np.pi * 6 * row / (2 * a)))
assert abs(phase_cost / bessel_cost - 1) < 1e-3

# Ion ripple at atom d: Bessel series against an explicit alternating sum
n = np.arange(-20000, 20001)
rho = row / 2 + tilt
near_row = 2 * coul / eps_surf * np.sum(
    1 / np.hypot(rho, 2 * n * a)
    - 0.5 / np.hypot(rho, (2 * n + 1) * a)
    - 0.5 / np.hypot(rho, (2 * n - 1) * a))
series = sum(8 * 2 * coul / (eps_surf * 2 * a) * k0(np.pi * h * rho / a)
             for h in range(1, 30, 2))
assert abs(near_row - series) < 1e-6

# Diffraction from all sequences of half-cell channel offsets
channels, half_order = 8, []
index = np.arange(channels)
for ky in (0.0, 0.7, 1.9):
    values = []
    for steps in itertools.product((-0.5, 0.5), repeat=channels - 1):
        x = np.concatenate([[0], np.cumsum(steps)])
        values.append(abs(np.exp(1j * (np.pi * x + ky * index)).sum())**2)
        whole = abs(np.exp(1j * np.pi * (2 * x + index)).sum())**2
        assert abs(whole - channels**2) < 1e-8
    half_order.append(np.mean(values))
assert np.allclose(half_order, channels)

print(f"Surface lattice constant a: {a:.4f} nm")
print(f"Si-Si bond length: {bond:.4f} nm")
print(f"Channel spacing: {3 * row:.4f} nm")
print(f"Height of chain above substrate plane: {ztop:.4f} nm")
print(f"Lowering of atom e (chosen): {0.03:.3f} nm")
print(f"Distance b-e: {np.hypot(bond / 2, ztop + 0.03):.4f} nm")
print(f"Free orbitals per (3x1): {free_orbitals}")
print(f"Free electrons per (3x1): {free_electrons}")
print(f"Electrons needed from bond count: {needed}")
print(f"Extra electrons at largest slab gap: {best}")
for extra in (-1, 1, 3):
    print(f"Indirect gap at extra {extra:+d}: {gaps[extra]:.3f} eV"
          " (negative = band overlap)")
print(f"Control, extra electrons at largest gap: {control}")
print(f"Control gap: {control_gaps[0]:.3f} eV")
for layers, result in thick.items():
    print(f"Gap, {layers} bilayers: {result[1][1]:.3f} eV"
          f" (shift from 4: {result[1][1] - gaps[1]:+.3f} eV)")
print(f"Gap shift, k mesh 12x6 to 20x8: {dense[1][1] - gaps[1]:+.4f} eV")
for depth, result in heights.items():
    print(f"Gap with e lowered {depth:.2f} nm: {result[1][1]:.3f} eV")
print(f"Gap at extra +1 without e link: {unlinked:.3f} eV")
for name, value in occupation.items():
    print(f"Occupation of free orbital {name}: {value:.3f} electrons")
print(f"Sum of five occupations: {sum(occupation.values()):.3f} electrons")
print(f"Extra electrons per (3x2) at largest gap: {double}")
print(f"(3x2) gap without ion ripple: {folded_gaps[2]:.3f} eV")
print(f"(3x2) gap with ion ripple: {double_gaps[2]:.3f} eV")
print(f"Ripple at atom d, peak to peak, nearest row: {near_row:.3f} eV")
density = 1e14 / (a * row)
print(f"One monolayer: {density:.3e} cm^-2")
for valence in (1, 2):
    coverage = needed / (3 * valence)
    print(f"Valence {valence}: coverage {coverage:.4f} ML"
          f" = {coverage * density:.3e} cm^-2")
print(f"Silicon dielectric constant (rough input): {eps_si:.1f}")
print(f"Surface dielectric constant: {eps_surf:.2f}")
print(f"Cost of paired (3x4) ions: {pair_cost:.3f} eV per ion")
print(f"Same by explicit row sums: {explicit_cost:.3f} eV per ion")
print(f"Paired cost with full Si screening: "
      f"{pair_cost * eps_surf / eps_si:.3f} eV per ion")
print(f"Cost of (6x1), alternate channels full: {full_cost:.3f} eV per ion")
print(f"Cost of alternating channel phase: {phase_cost:.2e} eV per ion")
print(f"Same from Bessel formula: {bessel_cost:.2e} eV per ion")
print(f"Phase cost without screening: {phase_cost * eps_surf:.2e} eV per ion")
print(f"Thermal energy at 300 K: {thermal:.4f} eV")
print(f"Channels in diffraction test: {channels}")
print(f"Mean half-order intensity: {np.mean(half_order):.3f} (one channel = 1)")
print(f"Integer-order peak intensity: {whole:.3f} (one channel = 1)")
print("ALL CHECKS PASSED")
```

Printed output:

```
Surface lattice constant a: 0.3840 nm
Si-Si bond length: 0.2352 nm
Channel spacing: 0.9977 nm
Height of chain above substrate plane: 0.2214 nm
Lowering of atom e (chosen): 0.030 nm
Distance b-e: 0.2776 nm
Free orbitals per (3x1): 5
Free electrons per (3x1): 5
Electrons needed from bond count: 1
Extra electrons at largest slab gap: 1
Indirect gap at extra -1: -0.195 eV (negative = band overlap)
Indirect gap at extra +1: 0.786 eV (negative = band overlap)
Indirect gap at extra +3: -0.211 eV (negative = band overlap)
Control, extra electrons at largest gap: 0
Control gap: 1.559 eV
Gap, 6 bilayers: 0.785 eV (shift from 4: -0.001 eV)
Gap, 8 bilayers: 0.785 eV (shift from 4: -0.001 eV)
Gap shift, k mesh 12x6 to 20x8: +0.0000 eV
Gap with e lowered 0.01 nm: 0.853 eV
Gap with e lowered 0.05 nm: 0.717 eV
Gap at extra +1 without e link: -0.251 eV
Occupation of free orbital a: 1.682 electrons
Occupation of free orbital b: 0.784 electrons
Occupation of free orbital c: 0.684 electrons
Occupation of free orbital d: 1.708 electrons
Occupation of free orbital e: 0.870 electrons
Sum of five occupations: 5.727 electrons
Extra electrons per (3x2) at largest gap: 2
(3x2) gap without ion ripple: 0.786 eV
(3x2) gap with ion ripple: 0.753 eV
Ripple at atom d, peak to peak, nearest row: 0.538 eV
One monolayer: 7.830e+14 cm^-2
Valence 1: coverage 0.3333 ML = 2.610e+14 cm^-2
Valence 2: coverage 0.1667 ML = 1.305e+14 cm^-2
Silicon dielectric constant (rough input): 11.7
Surface dielectric constant: 6.35
Cost of paired (3x4) ions: 0.392 eV per ion
Same by explicit row sums: 0.392 eV per ion
Paired cost with full Si screening: 0.213 eV per ion
Cost of (6x1), alternate channels full: 1.276 eV per ion
Cost of alternating channel phase: 2.37e-07 eV per ion
Same from Bessel formula: 2.37e-07 eV per ion
Phase cost without screening: 1.50e-06 eV per ion
Thermal energy at 300 K: 0.0259 eV
Channels in diffraction test: 8
Mean half-order intensity: 8.000 (one channel = 1)
Integer-order peak intensity: 64.000 (one channel = 1)
ALL CHECKS PASSED
```
